**Grand-canonical density mixing: Kerker versus electrolyte-screened preconditioner**

The program treats a planar Hartree slab in a linearized Poisson–Boltzmann electrolyte at fixed chemical potential $\mu$, with update $n\leftarrow n+KR$, residual $R=n_{\rm out}-n_{\rm in}$ and $\mathcal E=1-\chi v$, where $\chi$ is the response at fixed $\mu$, $v$ the screened Coulomb operator and $q_\kappa$ the inverse Debye length. It asserts that Kerker mixing, $K=AG^2/(G^2+q_K^2)$, keeps the input electron number $N_0$ fixed in linear and Pulay runs and stalls at the uniform residual $c=-(N_0-N^*)/W$, $W=\int\mathcal E^{-1}1\,dz$, while at fixed $N^*$ it returns the target $\mu$. It asserts that $K=A(G^2+q_\kappa^2)/(G^2+q_\kappa^2+q_K^2)$ reaches the Newton solution, that the nonlinear iteration contracts below and grows above $A_c=\min 2\,{\rm Re}\lambda/|\lambda|^2$ for eigenvalues $\lambda$ of $(K/A)\mathcal E$, and that the measured rate matches $\max|1-A\lambda|$. It also tests $v$ against ODE shooting, $\chi$ and $dN/d\mu$ against finite differences, the uniform Thomas–Fermi spectrum, the small-wavevector eigenvalue $K_0(0)L/W$, and divergence for $3q_\kappa$ and for $K(0)=A$. The output shows $N_0-N^*=0.002704$ Å$^{-2}$, a stall at $c=-1.337\times10^{-4}$ Å$^{-3}$, $A_c=0.558$, a rate of $0.985$ at $A=0.3$ and 24 Pulay steps. The spectrum of the preconditioned operator spans $0.0505$ to $3.59$, a wider ratio than the $55.4$ that bounds plain mixing.

## Check in Python

```python
# Grand-canonical (fixed mu) density mixing n <- n + K R, R = n_out - n_in, for a planar
# Hartree slab in a linearised Poisson-Boltzmann electrolyte. Atomic units inside.
# Under test: Kerker K = A G^2/(G^2+qK^2) keeps N_in fixed and stalls at uniform
# R = c = -(N0-N*)/W, W = int eps^-1 1; K = A (G^2+qk^2)/(G^2+qk^2+qK^2) converges iff
# Re(lam) > 0 and A < Ac = min 2 Re(lam)/|lam|^2, lam = eigenvalues of (K/A) eps.
# eps = 1 - chi v; chi: response at fixed mu; v: screened Coulomb operator;
# qk: inverse Debye length; D = -chi 1; N: electrons per area; N*, n*: true solution.
import numpy as np
from scipy import constants as sc
from scipy.special import erf, expit
from scipy.optimize import brentq
from scipy.integrate import solve_ivp

bohr = sc.physical_constants['Bohr radius'][0] * 1e10
Ha = sc.physical_constants['Hartree energy in eV'][0]
def show(label, val, unit='', fmt='.5g'):
    print(f"{label} = {val:{fmt}} {unit}")

L, w, gap, sb, scav = 32/bohr, 10/bohr, 3/bohr, 0.4/bohr, 0.5/bohr
n0, V0, kT, epsb, T, conc = 0.05*bohr**3, 8/Ha, 0.1/Ha, 80.0, 300.0, 1.0
qK = qM = 1.5*bohr
A, U, Ng = 0.3, 0.5/Ha, 129
debye = lambda c: np.sqrt(2e3*c*sc.N_A*sc.e**2/(sc.epsilon_0*epsb*sc.k*T))*1e-10*bohr
qk = debye(conc)
h = L/Ng
z = (np.arange(Ng) - Ng//2)*h
G = 2*np.pi*np.fft.fftfreq(Ng, h)
I, one = np.eye(Ng), np.ones(Ng)
fmat = lambda g: np.real(np.fft.ifft(g[:, None]*np.fft.fft(I, axis=0), axis=0))
box = lambda x, a, s: 0.5*(erf((x+a)/(2**.5*s)) - erf((x-a)/(2**.5*s)))
cav = lambda x: 1 - box(x, w/2+gap, scav)
Dz, Tk = fmat(1j*G), fmat(0.5*G**2)
def coulomb(s, eb, q):
    return 4*np.pi*np.linalg.inv(Dz.T @ ((1+(eb-1)*s)[:, None]*Dz) + np.diag(eb*q*q*s))
v = coulomb(cav(z), epsb, qk)
npos, Vext = n0*box(z, w/2, sb), -V0*box(z, w/2, sb)
K0 = lambda q, qk_=qK: fmat((G**2+q*q)/(G**2+q*q+qk_**2))
num = lambda n: h*n.sum()
norm = lambda r: np.sqrt(h*r@r)
Focc = lambda e, mu: kT/np.pi*np.logaddexp(0, (mu-e)/kT)

def dens(V, mu=None, N=None, want_chi=False):
    e, u = np.linalg.eigh(Tk + np.diag(V))
    if N is not None:
        mu = brentq(lambda m: Focc(e, m).sum()-N, e[0]-1, e[0]+3, xtol=1e-15)
    F = Focc(e, mu)
    n = (u**2) @ F/h
    if not want_chi:
        return n, mu
    occ = e < mu + 35*kT
    chi = np.zeros((Ng, Ng))
    for j in np.where(occ)[0]:
        de = e[j]-e
        near = abs(de) < 1e-8
        wt = np.where(near, -expit((mu-e[j])/kT)/np.pi, (F[j]-F)/np.where(near, 1, de))
        M = u[:, [j]]*u
        chi += (M*(wt*np.where(occ, 1, 2))) @ M.T/h
    return n, chi
pot = lambda n: Vext + v @ (n-npos)
res = lambda n, mu: dens(pot(n), mu)[0] - n

def newton(mu, n):
    for _ in range(80):
        no, chi = dens(pot(n), mu, want_chi=True)
        R = no-n
        if abs(R).max() < 1e-12:
            return n, chi
        step, t = np.linalg.solve(I-chi@v, R), 1.0
        while norm(res(n+t*step, mu)) > (1-1e-4*t)*norm(R) and t > 1e-4:
            t /= 2
        n = n+t*step
    raise RuntimeError('Newton failed')
def linear(rf, K, n, steps):
    Ns, rs = [], []
    for _ in range(steps):
        R = rf(n)
        Ns.append(num(n)); rs.append(norm(R))
        n = n + K@R
    return n, np.array(Ns), np.array(rs)
def pulay(rf, K, metric, n, tol=1e-9):
    Wm, X, Rs, Ns = fmat(np.sqrt(metric)), [], [], []
    for it in range(300):
        R = rf(n); Ns.append(num(n))
        if norm(Wm@R) < tol:
            return n, it, np.array(Ns)
        X, Rs = (X+[n])[-16:], (Rs+[R])[-16:]
        if len(X) > 1:
            dX = np.array([x-n for x in X[:-1]]).T
            dR = np.array([r-R for r in Rs[:-1]]).T
            B = Wm@dR
            s = np.linalg.norm(B, axis=0) + 1e-300
            g = np.linalg.lstsq(B/s, -Wm@R, rcond=1e-10)[0]/s
            n, R = n+dX@g, R+dR@g
        n = n + K@R
    raise RuntimeError('Pulay failed')
def spec(K, eps, drop=0):
    lam = np.linalg.eigvals(K@eps)
    lam = lam[np.argsort(abs(lam))][drop:]
    return lam, np.min(2*lam.real/abs(lam)**2)
rho = lambda lam, a: abs(1-a*lam).max()
rng = np.random.default_rng(1)
kick = 1e-8*(1+rng.standard_normal(Ng))
def growth(rf, K, nref, steps):
    return norm(linear(rf, K, nref+kick, steps)[0]-nref)/norm(kick)

# screened Coulomb operator against ODE shooting for a Gaussian sheet charge
gs = lambda x: np.exp(-x*x/(2*(1.5/bohr)**2))
def shoot(p0, src):
    f = lambda x, y: [y[1]/(1+(epsb-1)*cav(x)), epsb*qk**2*cav(x)*y[0]-4*np.pi*src*gs(x)]
    return solve_ivp(f, [0, L/2], [p0, 0.0], rtol=1e-10, atol=1e-10, max_step=0.5).y[1, -1]
err_v = (v@gs(z))[Ng//2]/(-shoot(0, 1)/shoot(1, 0)) - 1
assert abs(err_v) < 5e-3   # limited by the 0.25 A grid at the dielectric onset
assert np.linalg.eigvalsh(0.5*(v+v.T)).min() > 0

# uniform Thomas-Fermi model
kF = (3*np.pi**2*n0)**(1/3); qs = np.sqrt(4*kF/np.pi)
vu, nu = coulomb(one, 1.0, qk), n0*one
rTF = lambda n: (kF**2 - 2*vu@(n-n0))**1.5/(3*np.pi**2) - n
epsu = np.array([(rTF(nu-1e-7*e)-rTF(nu+1e-7*e))/2e-7 for e in I]).T
eu = np.sort(np.linalg.eigvals(epsu).real)
assert np.allclose(eu, np.sort((G**2+qk**2+qs**2)/(G**2+qk**2)), rtol=1e-6)
gm = growth(rTF, A*K0(qk, qs), nu, 10)**0.1
assert abs(gm-(1-A)) < 1e-4
Acu = 2*(qk**2+qK**2)/(qk**2+qs**2)
assert growth(rTF, .95*Acu*K0(qk), nu, 80) < 1e-2 and growth(rTF, 1.05*Acu*K0(qk), nu, 80) > 1e2

# slab: zero-charge potential and biased reference by Newton
cap = lambda chi: num(np.linalg.solve(I-chi@v, -chi@one))
mu0, nz = -4.5/Ha, npos.copy()
for _ in range(30):
    nz, chi = newton(mu0, nz)
    dmu = (num(npos)-num(nz))/cap(chi)
    if abs(dmu) < 1e-9:
        break
    mu0 += np.clip(dmu, -1/Ha, 1/Ha)
assert abs(dmu) < 1e-9
mu = mu0-U
ns, chi = newton(mu, nz)
N0, Ns_, eps, D = num(nz), num(ns), I-chi@v, -chi@one
dN, rf, Vs = N0-Ns_, (lambda n: res(n, mu)), pot(ns)
chic = chi + np.outer(D, D)/D.sum()
for dV in (one, np.cos(G[1]*z), np.sin(G[3]*z)+np.cos(G[7]*z)):
    fd = (dens(Vs+1e-5*dV, mu)[0]-dens(Vs-1e-5*dV, mu)[0])/2e-5
    fc = (dens(Vs+1e-5*dV, N=Ns_)[0]-dens(Vs-1e-5*dV, N=Ns_)[0])/2e-5
    assert norm(fd-chi@dV) < 1e-4*norm(fd) and norm(fc-chic@dV) < 1e-4*norm(fd)
le = np.linalg.eigvals(eps)
assert abs(le.imag).max() < 1e-5 and le.real.min() > 1-1e-5
d = 0.01/Ha
Cfd = (num(newton(mu+d, ns)[0])-num(newton(mu-d, ns)[0]))/(2*d)
assert abs(Cfd/cap(chi)-1) < 1e-3

# Kerker: harmless at fixed N, frozen at fixed mu
G2 = np.where(G == 0, 1, G**2)
mker = np.where(G == 0, 0, (G2+qM**2)/G2)
nc, itc, _ = pulay(lambda n: dens(pot(n), N=Ns_)[0]-n, A*K0(0), mker, nz*Ns_/N0)
muc = dens(pot(nc), N=Ns_)[1]
assert abs(muc-mu)*Ha < 1e-3
lk, AcK = spec(K0(0), eps, drop=1)
assert abs(np.linalg.eigvals(K0(0)@eps)).min() < 1e-9 and AcK > 0
aK = 0.6*AcK
nk, Nk, _ = linear(rf, aK*K0(0), nz, min(1500, int(np.log(1e-5)/np.log(rho(lk, aK)))+1))
Rk, shape = rf(nk), np.linalg.solve(eps, one)
W = num(shape); cpred = -dN/W
assert abs(Nk-N0).max() < 1e-9*abs(dN) and Rk.std() < 1e-2*abs(Rk.mean())
assert abs(Rk.mean()/cpred-1) < 0.03            # linear prediction, nonlinear run
assert norm(nk-ns+cpred*shape) < 0.05*norm(nk-ns)
npk, itk, Np = pulay(rf, A*K0(0), mker, nz)
assert abs(Np-N0).max() < 1e-6*abs(dN) and abs(rf(npk).mean()/Rk.mean()-1) < 1e-2
fliq = num((nk-ns)*cav(z))/dN
assert fliq > 0.6

# screened preconditioner
lam, Ac = spec(K0(qk), eps)
assert lam.real.min() > 0 and A < Ac
r1 = rho(lam, A); k2 = int(np.log(1e-5)/np.log(r1))+1; k1 = int(0.7*k2)
assert k2 < 1500
nl, Nl, rs = linear(rf, A*K0(qk), nz+1e-5*np.sin(G[1]*z), k2+1)
rm = (rs[k2]/rs[k1])**(1/(k2-k1))
assert abs((1-rm)/(1-r1)-1) < 0.05 and abs(Nl[-1]-Ns_) < 1e-3*abs(dN)
assert growth(rf, .9*Ac*K0(qk), ns, 150) < 0.5 and growth(rf, 1.1*Ac*K0(qk), ns, 60) > 10
ng, itg, _ = pulay(rf, A*K0(qk), (G**2+qk**2+qM**2)/(G**2+qk**2), nz)
assert abs(num(ng)-Ns_) < 1e-4*abs(dN) and norm(ng-ns) < 1e-7
qt = 0.03*qk
lt, lp = abs(spec(K0(qt), eps)[0][0]), qt**2/(qt**2+qK**2)*L/W
assert abs(lt/lp-1) < 0.02
rlo, rhi = rho(spec(K0(.1*qk), eps)[0], A), rho(spec(K0(3*qk), eps)[0], A)
assert r1 < rlo < 1 < rhi and growth(rf, A*K0(3*qk), ns, 10) > 10
Kn = K0(0) + np.ones((Ng, Ng))/Ng
rn = rho(spec(Kn, eps)[0], A)
assert rn > 1 and growth(rf, A*Kn, ns, 10) > 10
qd = debye(0.1*conc)
lmd = np.linalg.eigvals(I-chi@coulomb(cav(z), epsb, qd)).real.max()
assert 1 < lmd/le.real.max() < 1.3 and (1+qs**2/qd**2)/(1+qs**2/qk**2) > 5

a2, a3 = bohr**-2, bohr**-3
print(f"L, slab width, cavity offset = {L*bohr:.4g}, {w*bohr:.4g}, {gap*bohr:.4g} A; grid {Ng}")
print(f"edge widths: slab {sb*bohr:.2g} A, cavity {scav*bohr:.2g} A")
print(f"n0 = {n0*a3:.3g} A^-3, well = {V0*Ha:.3g} eV, smearing = {kT*Ha:.2g} eV")
print(f"eps_b = {epsb:.3g}, c = {conc:.2g} mol/L, T = {T:.4g} K, A = {A}, bias = {U*Ha:.2g} eV")
for row in [('qK = qM', qK/bohr, 'A^-1'), ('q_kappa', qk/bohr, 'A^-1'),
  ('Debye length', bohr/qk, 'A'), ('G_1', G[1]/bohr, 'A^-1'),
  ('grid vs ODE potential, rel. diff', err_v, ''), ('k_F', kF/bohr, 'A^-1'),
  ('q_s', qs/bohr, 'A^-1'), ('uniform eps(0), finite diff', eu[-1], ''),
  ('uniform matched rate', gm, ''), ('uniform A_c', Acu, ''),
  ('mu at zero charge', mu0*Ha, 'eV'), ('mu target', mu*Ha, 'eV'),
  ('mu from fixed-N Kerker run', muc*Ha, 'eV'), ('N0', N0*a2, 'A^-2'), ('N*', Ns_*a2, 'A^-2'),
  ('N0 - N*', dN*a2, 'A^-2'), ('charge per surface', dN*a2/2*sc.e*1e22, 'uC/cm^2'),
  ('int D dz', num(D)*a2/Ha, 'eV^-1 A^-2'), ('dN/dmu formula', cap(chi)*a2/Ha, 'eV^-1 A^-2'),
  ('dN/dmu finite diff', Cfd*a2/Ha, 'eV^-1 A^-2'),
  ('capacitance per surface', cap(chi)*a2/Ha/2*sc.e*1e22, 'uF/cm^2'),
  ('lambda_max(eps)', le.real.max(), ''), ('plain-mixing A_c', 2/le.real.max(), ''),
  ('lambda_max(eps), 0.1 mol/L, same chi', lmd, ''),
  ('uniform eps(0), 0.1 mol/L', 1+qs**2/qd**2, ''), ('W', W*bohr, 'A'),
  ('Kerker A used for stall run', aK, ''), ('Kerker linear steps', len(Nk), ''),
  ('Kerker max |N_in - N0|', abs(Nk-N0).max()*a2, 'A^-2'),
  ('stall c, iterated', Rk.mean()*a3, 'A^-3'), ('stall c, predicted', cpred*a3, 'A^-3'),
  ('stall N_out - N*, iterated', (num(nk+Rk)-Ns_)*a2, 'A^-2'),
  ('stall N_out - N*, predicted', dN*(1-L/W)*a2, 'A^-2'),
  ('surplus fraction in liquid', fliq, ''), ('Pulay-Kerker steps, fixed N', itc, ''),
  ('Pulay-Kerker steps to false stop', itk, ''), ('K0(0)', qk**2/(qk**2+qK**2), ''),
  ('min Re lam', lam.real.min(), ''), ('max Re lam', lam.real.max(), ''),
  ('max |Im lam|', abs(lam.imag).max(), ''), ('slab A_c', Ac, ''),
  ('rho predicted', r1, ''), ('rho measured', rm, ''), ('linear steps run', k2, ''),
  ('final linear |N - N*|', abs(Nl[-1]-Ns_)*a2, 'A^-2'), ('Pulay screened steps', itg, ''),
  ('lam_min at 0.03 q_kappa', lt, ''), ('K0(0) L/W at 0.03 q_kappa', lp, ''),
  ('rho at 0.1 q_kappa', rlo, ''), ('rho at 3 q_kappa', rhi, ''), ('rho with K(0)=A', rn, '')]:
    show(*row)
print("success")
```

Running it gives:

```
L, slab width, cavity offset = 32, 10, 3 A; grid 129
edge widths: slab 0.4 A, cavity 0.5 A
n0 = 0.05 A^-3, well = 8 eV, smearing = 0.1 eV
eps_b = 80, c = 1 mol/L, T = 300 K, A = 0.3, bias = 0.5 eV
qK = qM = 1.5 A^-1
q_kappa = 0.32462 A^-1
Debye length = 3.0805 A
G_1 = 0.19635 A^-1
grid vs ODE potential, rel. diff = 2.2904e-06 
k_F = 1.1397 A^-1
q_s = 1.656 A^-1
uniform eps(0), finite diff = 27.022 
uniform matched rate = 0.7 
uniform A_c = 1.6543 
mu at zero charge = -2.1855 eV
mu target = -2.6855 eV
mu from fixed-N Kerker run = -2.6855 eV
N0 = 0.5 A^-2
N* = 0.4973 A^-2
N0 - N* = 0.002704 A^-2
charge per surface = 2.1661 uC/cm^2
int D dz = 0.16706 eV^-1 A^-2
dN/dmu formula = 0.0053314 eV^-1 A^-2
dN/dmu finite diff = 0.0053315 eV^-1 A^-2
capacitance per surface = 4.271 uF/cm^2
lambda_max(eps) = 55.418 
plain-mixing A_c = 0.03609 
lambda_max(eps), 0.1 mol/L, same chi = 57.496 
uniform eps(0), 0.1 mol/L = 261.22 
W = 20.223 A
Kerker A used for stall run = 0.96498 
Kerker linear steps = 565 
Kerker max |N_in - N0| = 1.9823e-16 A^-2
stall c, iterated = -0.0001337 A^-3
stall c, predicted = -0.00013371 A^-3
stall N_out - N*, iterated = -0.0015745 A^-2
stall N_out - N*, predicted = -0.0015747 A^-2
surplus fraction in liquid = 0.79097 
Pulay-Kerker steps, fixed N = 23 
Pulay-Kerker steps to false stop = 22 
K0(0) = 0.04474 
min Re lam = 0.050492 
max Re lam = 3.5857 
max |Im lam| = 0 
slab A_c = 0.55778 
rho predicted = 0.98485 
rho measured = 0.98484 
linear steps run = 755 
final linear |N - N*| = 8.927e-09 A^-2
Pulay screened steps = 24 
lam_min at 0.03 q_kappa = 6.6623e-05 
K0(0) L/W at 0.03 q_kappa = 6.6697e-05 
rho at 0.1 q_kappa = 0.99978 
rho at 3 q_kappa = 4.1108 
rho with K(0)=A = 5.2176 
success
```
